# Backward Vertical Waves and Zigzag Buckling of a Yukawa Dust Chain: verification in Python

```python
"""Vertical waves of a nearest-neighbour Yukawa dust chain.

Result under test:
  omega(q)^2 = omega_v^2 - 4 omega_t^2 sin(q/2)^2,   q = k a
  omega_t^2  = Q^2 exp(-kappa) (1 + kappa) / (M a^3), kappa = a/lambda
  group velocity = -a omega_t^2 sin(q) / omega        (backward wave)
  straight chain needs omega_v >= 2 omega_t           (no zigzag)
Q: grain charge, M: grain mass, a: spacing, lambda: screening length,
omega_v: vertical frequency of one grain. Atomic units in these formulas.
Numerical tests use length a and time 1/omega_0, omega_0^2 = Q^2/(M a^3).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(4)

# Rough round inputs
radius = 4.0e-6
density = 1500.0
electrons = 15000.0
spacing = 800e-6
screening = 400e-6
f_vertical = 10.0
f_trough = 4.0
f_weak = 3.0
f_crossing = 6.0
pressure_mtorr = 5.0
temperature = 300.0
argon_mass = 39.95 * sc.atomic_mass
wake_fraction = 0.20
wake_depth = 200e-6

mass = 4 * np.pi / 3 * radius**3 * density
kappa = spacing / screening


def transverse(r):
    """Minus U'(r)/r for U = exp(-kappa r)/r."""
    return np.exp(-kappa * r) * (1 + kappa * r) / r**3


p1 = transverse(1.0)
longitudinal = np.exp(-kappa) * (2 + 2 * kappa + kappa**2)

# Evaluate the threshold in atomic units, then convert
bohr = sc.physical_constants["Bohr radius"][0]
time_au = sc.physical_constants["atomic unit of time"][0]
mass_au = mass / sc.m_e
spacing_au = spacing / bohr
omega0 = np.sqrt(electrons**2 / (mass_au * spacing_au**3)) / time_au
coulomb = (electrons * sc.e)**2 / (4 * np.pi * sc.epsilon_0)
omega0_si = np.sqrt(coulomb / (mass * spacing**3))
assert abs(omega0 / omega0_si - 1) < 1e-7


def stiffness(frequency):
    return (2 * np.pi * frequency / omega0)**2


def hertz(scaled_omega):
    return scaled_omega * omega0 / (2 * np.pi)


stiff = stiffness(f_vertical)
omega_min = 2 * np.sqrt(p1)
omega_v = np.sqrt(stiff)
omega_edge = np.sqrt(stiff - 4 * p1)


def energy(x, z, spring):
    dx = 1 + np.roll(x, -1) - x
    dz = np.roll(z, -1) - z
    r = np.hypot(dx, dz)
    return np.sum(np.exp(-kappa * r) / r) + 0.5 * spring * np.sum(z**2)


# Dispersion from the energy's finite-difference Hessian
n_ring = 8
step = 3e-4
unit = step * np.eye(2 * n_ring)


def energy_vector(u):
    return energy(u[:n_ring], u[n_ring:], stiff)


hessian = np.zeros((2 * n_ring, 2 * n_ring))
for i in range(2 * n_ring):
    for j in range(2 * n_ring):
        hessian[i, j] = (energy_vector(unit[i] + unit[j])
                         - energy_vector(unit[i] - unit[j])
                         - energy_vector(-unit[i] + unit[j])
                         + energy_vector(-unit[i] - unit[j])) / (4 * step**2)
sines = np.sin(np.pi * np.arange(n_ring) / n_ring)**2
vertical_eigs = np.linalg.eigvalsh(hessian[n_ring:, n_ring:])
length_eigs = np.linalg.eigvalsh(hessian[:n_ring, :n_ring])
vertical_error = np.max(np.abs(vertical_eigs
                               - np.sort(stiff - 4 * p1 * sines)))
assert vertical_error < 3e-5
assert np.allclose(length_eigs, np.sort(4 * longitudinal * sines), atol=5e-5)
assert np.max(np.abs(hessian[:n_ring, n_ring:])) < 1e-6


def chain_matrix(n, spring, periodic):
    matrix = (spring - 2 * p1) * np.eye(n)
    matrix += p1 * (np.eye(n, k=1) + np.eye(n, k=-1))
    if periodic:
        matrix[0, -1] += p1
        matrix[-1, 0] += p1
    return matrix


def omega(q):
    return np.sqrt(stiff - 4 * p1 * np.sin(q / 2)**2)


def group(q):
    return -p1 * np.sin(q) / omega(q)


# Group velocity from the motion of a wave packet
n_packet = 300
sites = np.arange(n_packet)
q_packet = 1.2
packet = np.exp(-(sites - 170)**2 / (4 * 25**2) + 1j * q_packet * sites)
values, vectors = np.linalg.eigh(chain_matrix(n_packet, stiff, True))
duration = 300.0
later = vectors @ (np.exp(-1j * np.sqrt(values) * duration)
                   * (vectors.T @ packet))


def centroid(wave):
    weight = np.abs(wave)**2
    return np.sum(sites * weight) / np.sum(weight)


packet_speed = (centroid(later) - centroid(packet)) / duration
assert packet_speed < 0
assert abs(packet_speed / group(q_packet) - 1) < 0.01

# Greatest group speed from numerical differentiation
q_grid = np.linspace(0, np.pi, 20001)
numeric_group = np.gradient(omega(q_grid), q_grid)
fastest = np.argmin(numeric_group)
speed_max = (omega_v - omega_edge) / 2
cos_fastest = -(omega_v - omega_edge) / (omega_v + omega_edge)
assert abs(-numeric_group[fastest] / speed_max - 1) < 1e-5
assert abs(np.cos(q_grid[fastest]) - cos_fastest) < 1e-3

# Free-molecular drag on a slowly moving sphere, specular scattering
nodes, weights = np.polynomial.legendre.leggauss(100)
speed_nodes = 6 * (nodes + 1)
speed_weights = 6 * weights
cosines, cosine_weights = np.polynomial.legendre.leggauss(12)
slow = 0.01
drag_integral = 0.0
for cosine, weight in zip(cosines, cosine_weights):
    gaussian = np.exp(-(speed_nodes - slow * cosine)**2 / 2)
    normal_pressure = 2 * np.sum(speed_weights * speed_nodes**2
                                 * gaussian) / np.sqrt(2 * np.pi)
    drag_integral += 2 * np.pi * weight * normal_pressure * cosine
drag_formula = 4 * np.pi / 3 * np.sqrt(8 / np.pi) * slow
assert abs(drag_integral / drag_formula - 1) < 1e-3
pressure = pressure_mtorr * 1e-3 * sc.torr
gas_density = pressure * argon_mass / (sc.k * temperature)
mean_speed = np.sqrt(8 * sc.k * temperature / (np.pi * argon_mass))
gamma_si = 4 * np.pi / 3 * radius**2 * gas_density * mean_speed / mass
gamma = gamma_si / omega0

# A driven damped chain has inward phase and outward decay
n_driven = 301
middle = n_driven // 2
drive = omega(np.pi / 2)
source = np.zeros(n_driven, complex)
source[middle] = 1
response = np.linalg.solve(
    chain_matrix(n_driven, stiff, False)
    - (drive**2 + 1j * gamma * drive) * np.eye(n_driven), source)
driven_q = -1j * np.log(response[middle + 6] / response[middle + 5])
decay_estimate = gamma / (2 * abs(group(np.pi / 2)))
assert abs(driven_q.real + np.pi / 2) < 0.02
assert driven_q.imag > 0
assert abs(driven_q.imag / decay_estimate - 1) < 0.03

# At threshold no vertical displacement lowers the energy
still = np.zeros(n_ring)
flat_energy = energy(still, still, 4 * p1)
zigzag = (-1.0)**np.arange(n_ring)
assert energy(still, 0.2 * zigzag, 4 * p1) > flat_energy
for trial in range(2000):
    heights = rng.uniform(0.1, 2.0) * rng.normal(size=n_ring)
    assert energy(still, heights, 4 * p1) > flat_energy

# Below threshold the minimum over heights alone, with horizontal positions
# fixed, is the predicted zigzag. If grains can slide, a long uniform
# nearest-neighbour zigzag at this confinement is not a minimum.
weak = stiffness(f_weak)
assert weak < 4 * p1
bond = brentq(lambda r: 4 * transverse(r) - weak, 1.0, 3.0)
buckle = 0.5 * np.sqrt(bond**2 - 1)
start = 0.01 * zigzag + 0.002 * rng.normal(size=n_ring)
found = minimize(lambda z: energy(still, z, weak), start,
                 method="BFGS", options={"gtol": 1e-6})
assert np.allclose(np.abs(found.x), buckle, atol=2e-4)
assert np.all(found.x * np.roll(found.x, -1) < 0)
assert found.fun < energy(still, still, weak)


# Drag changes the growth rate but not the threshold
def largest_growth(spring):
    matrix = chain_matrix(n_ring, spring, True)
    identity = np.eye(n_ring)
    flow = np.block([[np.zeros_like(matrix), identity],
                     [-matrix, -gamma * identity]])
    return np.max(np.linalg.eigvals(flow).real)


assert largest_growth(4 * p1 * 1.001) < 0
assert largest_growth(4 * p1 * 0.999) > 0
growth = -gamma / 2 + np.sqrt(gamma**2 / 4 + 4 * p1 - weak)
assert abs(largest_growth(weak) / growth - 1) < 1e-8

# Interactions with all neighbours
orders = np.arange(1, 41)
p_all = transverse(orders.astype(float))
q_coarse = np.linspace(0, np.pi, 1001)
softening = 4 * np.sin(np.outer(q_coarse, orders) / 2)**2 @ p_all
assert np.argmax(softening) == len(q_coarse) - 1
assert np.all(np.diff(softening) > 0)
omega_min_all = np.sqrt(softening[-1])
assert abs(omega_min_all**2 - 4 * np.sum(p_all[::2])) < 1e-12
long_wave_ratio = np.sum(orders**2 * p_all) / p1

# Point-wake estimate with vertical and longitudinal motion
depth = wake_depth / spacing


def force(position):
    x, z = position
    direct = transverse(np.hypot(x, z)) * np.array([x, z])
    wake = transverse(np.hypot(x, z + depth)) * np.array([x, z + depth])
    return direct - wake_fraction * wake


def force_gradient(x):
    h = 1e-5
    columns = []
    for shift in (np.array([h, 0.0]), np.array([0.0, h])):
        columns.append((force(np.array([x, 0.0]) + shift)
                        - force(np.array([x, 0.0]) - shift)) / (2 * h))
    return np.array(columns).T


right = force_gradient(-1.0)
left = force_gradient(1.0)


def wake_matrix(q, spring):
    return (np.diag([0.0, spring]) - right * (1 - np.exp(1j * q))
            - left * (1 - np.exp(-1j * q)))


def wake_growth(spring):
    roots = [np.sqrt(np.linalg.eigvals(wake_matrix(q, spring)))
             for q in np.linspace(0.02, np.pi, 1200)]
    return np.max(np.abs(np.imag(roots)))


assert np.max(np.abs(wake_matrix(np.pi, stiff)
                     - np.diag(np.diag(wake_matrix(np.pi, stiff))))) < 1e-8
omega_min_wake = np.sqrt(2 * (right[1, 1] + left[1, 1]))
assert wake_growth(stiff) < 1e-6
crossing_growth = wake_growth(stiffness(f_crossing))
assert crossing_growth > 1e-3

# Thermal displacement from the average over all modes
q_ring = 2 * np.pi * np.arange(2000) / 2000
mode_average = np.mean(1 / omega(q_ring)**2)
assert abs(mode_average * omega_v * omega_edge - 1) < 1e-10
thermal_rms = np.sqrt(sc.k * temperature
                      / (mass * omega0**2 * omega_v * omega_edge))

# The example must satisfy its own conditions
trough = stiffness(f_trough)
assert trough > 4 * p1
assert omega_edge > 2 * np.sqrt(longitudinal)
assert thermal_rms < 0.01 * spacing

spring_min = mass * (omega_min * omega0)**2
spring_ev_um2 = spring_min * 1e-12 / sc.e
spring_ev_a2 = spring_min * 1e-20 / sc.e
pair_ev = coulomb * np.exp(-kappa) / spacing / sc.e
surface_v = electrons * sc.e / (4 * np.pi * sc.epsilon_0 * radius)
field_v_cm = mass * sc.g / (electrons * sc.e) / 100
to_mm_s = spacing * omega0 * 1e3
q_half = np.pi / 2


def show(label, value, unit_name=""):
    print(f"{label}: {value} {unit_name}".rstrip())


show("grain radius", f"{radius * 1e6:.1f}", "um")
show("grain density", f"{density / 1000:.2f}", "g/cm3")
show("grain mass", f"{mass:.4e}", "kg")
show("electrons per grain", f"{electrons:.0f}")
show("spacing a", f"{spacing * 1e6:.0f}", "um")
show("screening length", f"{screening * 1e6:.0f}", "um")
show("kappa", f"{kappa:.3f}")
show("grain mass in atomic units", f"{mass_au:.4e}", "m_e")
show("spacing in atomic units", f"{spacing_au:.4e}", "bohr")
show("surface potential magnitude", f"{surface_v:.2f}", "V")
show("levitating field magnitude", f"{field_v_cm:.2f}", "V/cm")
show("neighbour pair energy", f"{pair_ev:.2f}", "eV")
show("factor exp(-kappa)(1+kappa)", f"{p1:.5f}")
show("omega_0", f"{omega0:.4f}", "rad/s")
show("omega_t", f"{np.sqrt(p1) * omega0:.4f}", "rad/s")
show("minimum vertical frequency", f"{hertz(omega_min):.4f}", "Hz")
show("minimum spring constant", f"{spring_ev_um2:.4e}", "eV/um2")
show("same spring constant", f"{spring_ev_a2:.4e}", "eV/angstrom2")
show("chosen vertical frequency", f"{f_vertical:.2f}", "Hz")
show("frequency at q=pi/2", f"{hertz(omega(q_half)):.4f}", "Hz")
show("frequency at q=pi", f"{hertz(omega_edge):.4f}", "Hz")
show("phase velocity at q=pi/2",
     f"{omega(q_half) / q_half * to_mm_s:.3f}", "mm/s")
show("group velocity at q=pi/2", f"{group(q_half) * to_mm_s:.4f}", "mm/s")
show("greatest group speed", f"{speed_max * to_mm_s:.4f}", "mm/s")
show("q at greatest group speed", f"{np.arccos(cos_fastest):.4f}", "rad")
show("packet/formula velocity at q=1.2",
     f"{packet_speed / group(q_packet):.5f}")
show("largest scaled Hessian eigenvalue error", f"{vertical_error:.1e}")
show("argon pressure", f"{pressure_mtorr:.1f}", "mTorr")
show("gas and grain temperature", f"{temperature:.0f}", "K")
show("drag rate gamma", f"{gamma_si:.4f}", "1/s")
show("driven phase step away from source", f"{driven_q.real:.4f}", "rad")
show("driven amplitude decay length", f"{1 / driven_q.imag:.3f}", "spacings")
show("decay length 2|v_g|/gamma", f"{1 / decay_estimate:.3f}", "spacings")
show("weakened vertical frequency", f"{f_weak:.2f}", "Hz")
show("buckled amplitude from formula", f"{buckle * spacing * 1e6:.2f}", "um")
show("buckled amplitude from minimization",
     f"{np.mean(np.abs(found.x)) * spacing * 1e6:.2f}", "um")
show("initial buckling growth with drag", f"{growth * omega0:.4f}", "1/s")
show("threshold with all neighbours", f"{hertz(omega_min_all):.4f}", "Hz")
show("all/nearest long-wave q^2 coefficient", f"{long_wave_ratio:.4f}")
show("wake charge fraction", f"{wake_fraction:.2f}")
show("wake depth", f"{wake_depth * 1e6:.0f}", "um")
show("zigzag threshold with point wake", f"{hertz(omega_min_wake):.4f}", "Hz")
show("top longitudinal frequency, no wake",
     f"{hertz(2 * np.sqrt(longitudinal)):.4f}", "Hz")
show("vertical frequency for branch crossing", f"{f_crossing:.2f}", "Hz")
show("undamped wake growth at crossing",
     f"{crossing_growth * omega0:.4f}", "1/s")
show("amplitude damping rate gamma/2", f"{gamma_si / 2:.4f}", "1/s")
show("thermal rms height", f"{thermal_rms * 1e6:.4f}", "um")
show("trough frequency", f"{f_trough:.2f}", "Hz")
show("sideways frequency at q=pi",
     f"{hertz(np.sqrt(trough - 4 * p1)):.4f}", "Hz")
print("done: every assertion held")
```

Running it gives:

```
grain radius: 4.0 um
grain density: 1.50 g/cm3
grain mass: 4.0212e-13 kg
electrons per grain: 15000
spacing a: 800 um
screening length: 400 um
kappa: 2.000
grain mass in atomic units: 4.4144e+17 m_e
spacing in atomic units: 1.5118e+07 bohr
surface potential magnitude: 5.40 V
levitating field magnitude: 16.41 V/cm
neighbour pair energy: 54.81 eV
factor exp(-kappa)(1+kappa): 0.40601
omega_0: 15.8784 rad/s
omega_t: 10.1175 rad/s
minimum vertical frequency: 3.2205 Hz
minimum spring constant: 1.0277e-03 eV/um2
same spring constant: 1.0277e-11 eV/angstrom2
chosen vertical frequency: 10.00 Hz
frequency at q=pi/2: 9.7373 Hz
frequency at q=pi: 9.4672 Hz
phase velocity at q=pi/2: 31.159 mm/s
group velocity at q=pi/2: -1.3385 mm/s
greatest group speed: 1.3390 mm/s
q at greatest group speed: 1.5982 rad
packet/formula velocity at q=1.2: 0.99981
largest scaled Hessian eigenvalue error: 6.3e-07
argon pressure: 5.0 mTorr
gas and grain temperature: 300 K
drag rate gamma: 0.7095 1/s
driven phase step away from source: -1.5708 rad
driven amplitude decay length: 4.751 spacings
decay length 2|v_g|/gamma: 4.716 spacings
weakened vertical frequency: 3.00 Hz
buckled amplitude from formula: 103.69 um
buckled amplitude from minimization: 103.68 um
initial buckling growth with drag: 7.0125 1/s
threshold with all neighbours: 3.2231 Hz
all/nearest long-wave q^2 coefficient: 1.1292
wake charge fraction: 0.20
wake depth: 200 um
zigzag threshold with point wake: 3.0039 Hz
top longitudinal frequency, no wake: 5.8798 Hz
vertical frequency for branch crossing: 6.00 Hz
undamped wake growth at crossing: 0.2512 1/s
amplitude damping rate gamma/2: 0.3548 1/s
thermal rms height: 1.6601 um
trough frequency: 4.00 Hz
sideways frequency at q=pi: 2.3724 Hz
done: every assertion held
```
